# Effective-Medium Theory of Hopping Through Random Barriers and Its Percolation Threshold: test program

```python
"""Effective-medium theory of hopping through random symmetric barriers.

Result under test: a vacancy obeys dP_i/dt = sum_j w_ij (P_j - P_i), w_ij = w_ji
random and independent. The effective rate W(s) satisfies
  < (w-W) / (1 + (2/z)(1 - s G00)(w-W)/W) > = 0,
and for s -> 0:  < (w-W) / (w + (z/2-1) W) > = 0.
With a fraction p of bonds open and the others at zero rate, W > 0 only if p > 2/z.
Symbols: z neighbours per site, s Laplace variable, G00 site-diagonal Green
function of the uniform medium, D = W a^2 on hypercubic lattices, a hop length.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.sparse import coo_matrix, csr_matrix, diags
from scipy.sparse.csgraph import connected_components
from scipy.special import ive

rng = np.random.default_rng(12345)


def lattice_bonds(L, d):
    """Bonds of a periodic hypercubic lattice: tail site, head site, direction."""
    index = np.arange(L**d).reshape((L,) * d)
    tails = np.tile(index.ravel(), d)
    heads = np.concatenate([np.roll(index, -1, axis=a).ravel() for a in range(d)])
    return tails, heads, np.repeat(np.arange(d), L**d)


def incidence_matrix(L, d):
    tails, heads, _ = lattice_bonds(L, d)
    n = len(tails)
    rows = np.concatenate([np.arange(n), np.arange(n)])
    signs = np.concatenate([np.ones(n), -np.ones(n)])
    return csr_matrix((signs, (rows, np.concatenate([heads, tails]))), shape=(n, L**d))


def network_rate(L, d, rates):
    """Effective rate of one periodic sample: minimum dissipation at unit gradient."""
    B = incidence_matrix(L, d)
    drive = (lattice_bonds(L, d)[2] == 0).astype(float)
    A = (B.T @ diags(rates) @ B).tocsr()
    residual = -(B.T @ (rates * drive))
    diagonal = A.diagonal()
    precond = np.where(diagonal > 0, 1 / np.where(diagonal > 0, diagonal, 1), 0)
    phi = np.zeros(L**d)
    target = 1e-7 * np.linalg.norm(residual)
    if target > 1e-14:
        y = precond * residual
        direction = y.copy()
        ry = residual @ y
        for _ in range(6000):
            Ad = A @ direction
            step = ry / (direction @ Ad)
            phi += step * direction
            residual = residual - step * Ad
            if np.linalg.norm(residual) < target:
                break
            y = precond * residual
            ry_new = residual @ y
            direction = y + (ry_new / ry) * direction
            ry = ry_new
        else:
            raise RuntimeError("conjugate gradients did not converge")
    return np.sum(rates * (drive + B @ phi)**2) / L**d


def static_average(W, rates, probs, z):
    return np.sum(probs * (rates - W) / (rates + (z / 2 - 1) * W))


def static_ema(rates, probs, z):
    rates, probs = np.asarray(rates, float), np.asarray(probs, float)
    low, high = 1e-12 * rates.max(), rates.max()
    if static_average(low, rates, probs, z) <= 0:
        return 0.0
    return brentq(static_average, low, high, args=(rates, probs, z), xtol=1e-14)


def dynamic_ema(rates, probs, z, s_times_G00):
    rates, probs = np.asarray(rates, float), np.asarray(probs, float)

    def average(W):
        factor = (2 / z) * (1 - s_times_G00(W)) / W
        return np.sum(probs * (rates - W) / (1 + factor * (rates - W)))
    return brentq(average, max(rates.min(), 1e-6), rates.max(), xtol=1e-13)


# --- Single-bond scattering and self-consistency, by direct matrix inversion ---
L, d, z, s = 6, 3, 6, 0.3
w_values, w_probs = np.array([0.2, 1.0, 3.0]), np.array([0.3, 0.4, 0.3])
k1 = 2 * (1 - np.cos(2 * np.pi * np.arange(L) / L))
k_sum = k1[:, None, None] + k1[None, :, None] + k1[None, None, :]
W_s = dynamic_ema(w_values, w_probs, z, lambda W: np.mean(s / (s + W * k_sum)))
B = incidence_matrix(L, d)
base = s * np.eye(L**d) + W_s * (B.T @ B).toarray()
G = np.linalg.inv(base)
u = B[0].toarray().ravel()
g_direct = u @ G @ u
g_formula = 2 * (1 - s * G[0, 0]) / (z * W_s)
assert abs(g_direct - g_formula) < 1e-10
G_average = sum(q * np.linalg.inv(base + (w - W_s) * np.outer(u, u))
                for w, q in zip(w_values, w_probs))
propagator_error = np.max(np.abs(G_average - G))
assert propagator_error < 1e-10
G_wrong = sum(q * np.linalg.inv(base + (w - w_values @ w_probs) * np.outer(u, u))
              for w, q in zip(w_values, w_probs))
assert np.max(np.abs(G_wrong - G)) > 1e-3

# --- Threshold and critical slope for a continuous spread of open rates ---
nodes, weights = np.polynomial.legendre.leggauss(40)
open_rates = np.exp(-1.5 * (nodes + 1))
open_probs = weights / 2
mean_inverse = np.sum(open_probs / open_rates)
for z_test in (4, 6, 8, 12):
    all_rates = np.append(open_rates, 0.0)
    p = 2 / z_test - 1e-4
    probs = np.append(p * open_probs, 1 - p)
    scan = [static_average(W, all_rates, probs, z_test) for W in np.logspace(-10, 1, 200)]
    assert max(scan) < 0 and np.all(np.diff(scan) < 0)
    p = 2 / z_test + 1e-4
    root = static_ema(all_rates, np.append(p * open_probs, 1 - p), z_test)
    slope_law = (p - 2 / z_test) / ((z_test / 2 - 1) * p * mean_inverse)
    assert abs(root / slope_law - 1) < 0.01
chain = static_ema(w_values, w_probs, 2)
chain_network = network_rate(10, 1, np.repeat(w_values, [3, 4, 3]))
assert abs(chain - chain_network) < 1e-8

# --- First order in missing bonds: remove one bond of a cubic lattice ---
L = 12
rates = np.ones(3 * L**3)
rates[0] = 0.0
loss_slope = (1 - network_rate(L, 3, rates)) * L**3
assert abs(loss_slope - 1 / (1 - 2 / 6)) < 0.005

# --- Square lattice, log-symmetric rates: geometric mean (here 1) ---
ema_square = static_ema(np.exp(2 * nodes), weights / 2, 4)
assert abs(ema_square - 1) < 1e-8
square_network = np.mean([network_rate(50, 2, np.exp(rng.uniform(-2, 2, 2 * 50**2)))
                          for _ in range(8)])
assert abs(square_network - 1) < 0.04

# --- Diffusivity from the decay of a long wave, with and without site wells ---
L, k = 6, 0.01
tails, heads, axes = lattice_bonds(L, 2)
for spread in (0.0, 1.0):
    w = np.exp(rng.uniform(-1, 1, len(tails)))
    energy = spread * rng.uniform(-1, 1, L**2)          # in units of kT
    phase = np.exp(-1j * k * (axes == 0))
    forward, backward = w * np.exp(energy[tails]), w * np.exp(energy[heads])
    M = np.zeros((L**2, L**2), complex)
    np.add.at(M, (heads, tails), forward * phase)
    np.add.at(M, (tails, heads), backward * phase.conj())
    np.add.at(M, (tails, tails), -forward)
    np.add.at(M, (heads, heads), -backward)
    eigenvalues = np.linalg.eigvals(M)
    D_wave = -eigenvalues[np.argmin(np.abs(eigenvalues))].real / k**2
    D_formula = network_rate(L, 2, w) / np.mean(np.exp(-energy))
    assert abs(D_wave / D_formula - 1) < 1e-3


# --- Actual spanning thresholds on finite lattices ---
def cation_pairs(values):
    """The two cation values beside each anion hop in the fluorite structure.
    Cations fill the even-parity cubes of the simple cubic anion lattice."""
    n = values.shape[0]
    even = np.indices((n, n, n)).sum(axis=0) % 2 == 0
    first, second = [], []
    for axis in range(3):
        b, c = [other for other in range(3) if other != axis]
        vb, vc = np.roll(values, 1, axis=b), np.roll(values, 1, axis=c)
        vbc = np.roll(vb, 1, axis=c)
        first.append(np.where(even, values, vb).ravel())
        second.append(np.where(even, vbc, vc).ravel())
    return np.concatenate(first), np.concatenate(second)


single = np.zeros((6, 6, 6))
single[2, 2, 2] = 1
assert np.sum(np.maximum(*cation_pairs(single))) == 12


def spanning_value(L, d, values):
    """Largest t for which the bonds with value >= t connect opposite faces."""
    tails, heads, axes = lattice_bonds(L, d)
    face = L**(d - 1)
    inside = ~((axes == 0) & (tails >= L**d - face))
    tails, heads, values = tails[inside], heads[inside], values[inside]
    low, high = 0.0, 1.0
    for _ in range(11):
        t = (low + high) / 2
        keep = values >= t
        graph = coo_matrix((np.ones(keep.sum()), (tails[keep], heads[keep])),
                           shape=(L**d, L**d))
        labels = connected_components(graph, directed=False)[1]
        if np.intersect1d(labels[:face], labels[-face:]).size:
            low = t
        else:
            high = t
    return (low + high) / 2


pc_square = 1 - np.mean([spanning_value(60, 2, rng.random(2 * 60**2)) for _ in range(30)])
pc_cubic = 1 - np.mean([spanning_value(22, 3, rng.random(3 * 22**3)) for _ in range(24)])
xc_cations = np.mean([spanning_value(22, 3, np.minimum(*cation_pairs(rng.random((22,) * 3))))
                      for _ in range(24)])
assert abs(pc_square - 0.5) < 0.02
assert 0.23 < pc_cubic < 0.27 and pc_cubic < 2 / 6 - 0.05

# --- Worked example: oxygen vacancies in yttria-stabilized zirconia ---
T, attempt, hop_nm = 1273.0, 1e13, 0.257               # K, 1/s, nm
barriers = np.array([0.6, 1.3, 1.9])                   # eV: Zr-Zr, Zr-Y, Y-Y
kT = const.k * T / const.e
absolute_rates = attempt * np.exp(-barriers / kT)
w0 = absolute_rates[0]
relative = absolute_rates / w0
mol_fraction = 0.08
x8 = 2 * mol_fraction / (1 + mol_fraction)
p8 = (1 - x8)**2


def edge_probs(x):
    return np.array([(1 - x)**2, 2 * x * (1 - x), x**2])


W_blocked = static_ema([1, 0], [p8, 1 - p8], 6)
assert abs(W_blocked - (p8 - 2 / 6) / (1 - 2 / 6)) < 1e-9
x_ema = brentq(lambda x: static_average(1e-10, np.array([1.0, 0.0]),
                                        np.array([(1 - x)**2, 1 - (1 - x)**2]), 6), 0.1, 0.9)
assert abs(x_ema - (1 - 1 / np.sqrt(3))) < 1e-6
L, samples = 16, 6
blocked_network = np.mean([network_rate(L, 3, (rng.random(3 * L**3) < p8).astype(float))
                           for _ in range(samples)])
assert abs(blocked_network - W_blocked) < 0.02

table = []
for x in (x8, 0.30, 0.42, 0.55):
    probs = edge_probs(x)
    blocked = static_ema([1, 0], [probs[0], 1 - probs[0]], 6)
    leaky = static_ema(relative, probs, 6)
    independent = np.mean([network_rate(L, 3, rng.choice(relative, 3 * L**3, p=probs))
                           for _ in range(samples)])
    correlated = []
    for _ in range(samples):
        yttrium = (rng.random((L, L, L)) < x).astype(int)
        one, two = cation_pairs(yttrium)
        correlated.append(network_rate(L, 3, relative[one + two]))
    table.append((x, probs[0], blocked, leaky, independent, np.mean(correlated)))
assert abs(table[0][4] / table[0][3] - 1) < 0.04
assert table[3][2] == 0 and table[3][3] > 0


def s_G00_cubic(s, W):
    """s G00 of the infinite simple cubic lattice, by a time integral."""
    return quad(lambda y: np.exp(y - np.exp(y)) * ive(0, 2 * W * np.exp(y) / s)**3,
                -30, 4, limit=300, epsabs=1e-11)[0]


s_list = (1e-4, 0.1, 1.0, 10.0, 1e4)
W_dynamic = [dynamic_ema([1, 0], [p8, 1 - p8], 6, lambda W, s=s: s_G00_cubic(s, W))
             for s in s_list]
assert abs(W_dynamic[0] - W_blocked) < 1e-3
assert abs(W_dynamic[-1] - p8) < 1e-3

to_cm2 = hop_nm**2 * 1e-14
D_blocked, D_leaky = W_blocked * w0 * to_cm2, table[0][3] * w0 * to_cm2
D_correlated = table[0][5] * w0 * to_cm2
trap_depth = 0.1                                       # eV, illustrative
trap_share = 1 - (1 - x8)**4
trap_factor = 1 / (1 - trap_share + trap_share * np.exp(trap_depth / kT))
vacancy_share = x8 / 4
spacing_nm = hop_nm / vacancy_share**(1 / 3)
permittivity = 27.0                                    # rough static value
coulomb = 4 * const.e / (4 * np.pi * const.epsilon_0 * permittivity * spacing_nm * 1e-9)
tunnel = (const.h * attempt / (const.k * T))**2 / 24

print("CHECKS")
print(f"one-bond average: largest propagator error = {propagator_error:.1e}")
print(f"loss slope per missing bond, cubic: network {loss_slope:.4f}, EMA {1/(1-2/6):.4f}")
print(f"square lattice, ln w uniform in +-2: EMA {ema_square:.4f}, network {square_network:.3f}")
print(f"chain (z=2), test rates: EMA {chain:.4f}, network {chain_network:.4f}")
print("THRESHOLDS (open-bond fraction)")
print(f"square: EMA {2/4:.4f}, finite-lattice spanning {pc_square:.3f}")
print(f"simple cubic: EMA {2/6:.4f}, finite-lattice spanning {pc_cubic:.3f}")
print("EXAMPLE INPUTS (rough typical values)")
print(f"T = {T:.0f} K, kT = {kT:.4f} eV, attempt frequency = {attempt:.1e} 1/s")
print(f"barriers Zr-Zr, Zr-Y, Y-Y = {barriers[0]}, {barriers[1]}, {barriers[2]} eV")
print(f"hop length = {hop_nm} nm, Y2O3 = {100*mol_fraction:.0f} mol%")
print("EXAMPLE RESULTS")
print("rates Zr-Zr, Zr-Y, Y-Y = " + ", ".join(f"{r:.3e}" for r in absolute_rates) + " 1/s")
print(f"relative slow rates = {relative[1]:.3e}, {relative[2]:.3e}")
print(f"Y cation fraction x = {x8:.4f}, Zr-Zr edge fraction p = {p8:.4f}")
print(f"slow edges blocked: W/w0 EMA = {W_blocked:.4f}, network = {blocked_network:.4f}")
print(f"W = {W_blocked*w0:.3e} 1/s, D = {D_blocked:.3e} cm2/s")
print(f"D with slow edges restored = {D_leaky:.3e} cm2/s")
print(f"D with actual cation geometry = {D_correlated:.3e} cm2/s")
print(f"threshold in x: EMA {x_ema:.4f}, cation-geometry spanning {xc_cations:.3f}")
print("W/w0: x, p, EMA blocked, EMA 3 rates, network indep., network cations")
for row in table:
    print("  " + "  ".join(f"{value:.4f}" for value in row))
print("W(s)/w0 with slow edges blocked, s in units of w0")
for s, W in zip(s_list, W_dynamic):
    print(f"  s = {s:.1e}: {W:.4f}")
print("NEGLECTED EFFECTS")
print(f"cation correlation: D factor = {table[0][5]/table[0][4]:.3f}")
print(f"traps {trap_depth} eV deep on {trap_share:.3f} of sites: D factor = {trap_factor:.3f}")
print(f"vacancy share of anion sites = {vacancy_share:.4f}, mean spacing = {spacing_nm:.3f} nm")
print(f"Coulomb energy at that spacing (rel. permittivity {permittivity:.0f}) = {coulomb:.3f} eV")
print(f"Coulomb energy / kT = {coulomb/kT:.2f}")
print(f"leading tunnelling correction to rate = {100*tunnel:.2f} %")
print(f"rate factor for a 0.1 eV barrier error = {np.exp(0.1/kT):.2f}")
print("PASS")
```

Output:

```
CHECKS
one-bond average: largest propagator error = 1.4e-16
loss slope per missing bond, cubic: network 1.4996, EMA 1.5000
square lattice, ln w uniform in +-2: EMA 1.0000, network 0.994
chain (z=2), test rates: EMA 0.5000, network 0.5000
THRESHOLDS (open-bond fraction)
square: EMA 0.5000, finite-lattice spanning 0.492
simple cubic: EMA 0.3333, finite-lattice spanning 0.246
EXAMPLE INPUTS (rough typical values)
T = 1273 K, kT = 0.1097 eV, attempt frequency = 1.0e+13 1/s
barriers Zr-Zr, Zr-Y, Y-Y = 0.6, 1.3, 1.9 eV
hop length = 0.257 nm, Y2O3 = 8 mol%
EXAMPLE RESULTS
rates Zr-Zr, Zr-Y, Y-Y = 4.213e+10, 7.134e+07, 3.006e+05 1/s
relative slow rates = 1.693e-03, 7.134e-06
Y cation fraction x = 0.1481, Zr-Zr edge fraction p = 0.7257
slow edges blocked: W/w0 EMA = 0.5885, network = 0.5843
W = 2.479e+10 1/s, D = 1.638e-05 cm2/s
D with slow edges restored = 1.641e-05 cm2/s
D with actual cation geometry = 1.444e-05 cm2/s
threshold in x: EMA 0.4226, cation-geometry spanning 0.574
W/w0: x, p, EMA blocked, EMA 3 rates, network indep., network cations
  0.1481  0.7257  0.5885  0.5897  0.5917  0.5187
  0.3000  0.4900  0.2350  0.2383  0.2416  0.2011
  0.4200  0.3364  0.0046  0.0276  0.0564  0.0571
  0.5500  0.2025  0.0000  0.0023  0.0033  0.0038
W(s)/w0 with slow edges blocked, s in units of w0
  s = 1.0e-04: 0.5885
  s = 1.0e-01: 0.5959
  s = 1.0e+00: 0.6325
  s = 1.0e+01: 0.6969
  s = 1.0e+04: 0.7256
NEGLECTED EFFECTS
cation correlation: D factor = 0.877
traps 0.1 eV deep on 0.473 of sites: D factor = 0.587
vacancy share of anion sites = 0.0370, mean spacing = 0.771 nm
Coulomb energy at that spacing (rel. permittivity 27) = 0.277 eV
Coulomb energy / kT = 2.52
leading tunnelling correction to rate = 0.59 %
rate factor for a 0.1 eV barrier error = 2.49
PASS
```
